# Relativistic hyperfine factors of hydrogen-like 1s and 2s states

## Problem

One electron moves in the Coulomb field of a point nucleus of charge $Z$ that carries a point magnetic dipole $\boldsymbol\mu$. By what factor does the Dirac equation multiply the nonrelativistic hyperfine energy of the 1s state, and by what factor that of the 2s state? Find the leading correction in $Z\alpha$ for each, and the charge at which the result fails. Work to first order in $\boldsymbol\mu$, without recoil, quantum electrodynamic corrections or nuclear size.

Write $a=Z\alpha$. For the radial work take $\hbar=m=c=1$, so that $a$ is the only parameter and the energy $\varepsilon$, in units of $mc^2$, includes the rest energy. With $\chi$ a constant two-spinor and $\sigma_r=\hat{\mathbf r}\cdot\boldsymbol\sigma$, an s state has upper and lower components

$$u=\frac{P(r)}{r}\frac{\chi}{\sqrt{4\pi}},\qquad l=-i\,\frac{Q(r)}{r}\,\sigma_r\frac{\chi}{\sqrt{4\pi}},\qquad \int_0^\infty(P^2+Q^2)\,dr=1 .$$

The Dirac equation reads $(\varepsilon-1+a/r)u=\boldsymbol\sigma\cdot\mathbf p\,l$ and $(\varepsilon+1+a/r)l=\boldsymbol\sigma\cdot\mathbf p\,u$. Since $\boldsymbol\sigma\cdot\mathbf p\,f\chi=-if'\sigma_r\chi$ and $\boldsymbol\sigma\cdot\mathbf p\,g\sigma_r\chi=-i(g'+2g/r)\chi$, it becomes

$$P'=\frac Pr+\Big(\varepsilon+1+\frac ar\Big)Q,\qquad Q'=-\frac Qr-\Big(\varepsilon-1+\frac ar\Big)P. \tag{1}$$

The hyperfine energy is proportional to $M_{-2}=\int PQ\,r^{-2}dr$, with the same angular factor for every s state. This is proved below, as is the nonrelativistic value $-a^3/n^3$. The factor sought is therefore $F_n=M_{-2}/(-a^3/n^3)$.

## A tempting solution

For 1s, substitution in (1) confirms the solution

$$P=A\,r^{\gamma}e^{-ar},\qquad Q=-\frac{a}{1+\gamma}P,\qquad \varepsilon=\gamma=\sqrt{1-a^2}.$$

Because $a^2=(1-\gamma)(1+\gamma)$, we have $1+a^2/(1+\gamma)^2=2/(1+\gamma)$, and normalization gives $A^2=\tfrac12(1+\gamma)(2a)^{2\gamma+1}/\Gamma(2\gamma+1)$. Hence

$$M_{-2}=-\frac{a}{1+\gamma}A^2\,\frac{\Gamma(2\gamma-1)}{(2a)^{2\gamma-1}}=-\frac a2(2a)^2\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}=-\frac{a^3}{\gamma(2\gamma-1)},$$

where $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$ was used. Thus $F_1=1/[\gamma(2\gamma-1)]$.

For 2s one argues as follows. The hyperfine interaction acts close to the nucleus. There the binding energy is negligible beside $a/r$, so the 2s function is a scaled copy of the 1s function. The scale is known: the density at the nucleus is smaller by $1/n^3=1/8$. This number is already in the nonrelativistic energy, so $F_2=F_1$.

## The fault

The 1s calculation is sound. The transfer to 2s fails at the number $1/8$, which is the nonrelativistic ratio of the two densities at the nucleus. The scale between the two functions is fixed by normalizing each over its whole orbit, and relativity changes the two orbits differently. The exponential in the 1s function remains $e^{-ar}$, whereas that of 2s will turn out to be $e^{-ar/N}$ with $N<2$.

There is a second weakness. At small $a$ the 1s integrand falls off as $e^{-2ar}$, so the integral is collected over distances of order $1/(2a)$, where the binding energy is not negligible. Correcting the number $1/8$ alone is therefore not enough. With $P\approx p_0r^\gamma$ near the nucleus, eight times the 2s-to-1s ratio of $p_0^2$ is $1+0.88a^2+\dots$ (1.38 at $Z=81$), whereas $F_2/F_1$ will turn out to be $1+\tfrac58a^2+\dots$ (1.29 at $Z=81$). The difference in shape of the two functions works against the change of scale. The 2s integral has to be calculated.

## The operator

In Hartree units the dipole has vector potential $\mathbf A=\alpha^2\boldsymbol\mu\times\mathbf r/r^3$. For an electron of charge $-1$ the interaction is $c\,\boldsymbol\alpha\cdot\mathbf A$, where bold $\boldsymbol\alpha$ denotes the Dirac matrices. With $c=1/\alpha$,

$$h=\alpha\,\boldsymbol\mu\cdot\frac{\mathbf r\times\boldsymbol\alpha}{r^3}.$$

The matrices $\boldsymbol\alpha$ connect $u$ with $l$, so the density of $\hat{\mathbf r}\times\boldsymbol\alpha$ is

$$u^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)l+l^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)u=\frac{iPQ}{4\pi r^2}\,\chi^\dagger[\sigma_r,\hat{\mathbf r}\times\boldsymbol\sigma]\chi .$$

From $[\sigma_r,\boldsymbol\sigma]=-2i\,\hat{\mathbf r}\times\boldsymbol\sigma$ the commutator is $-2i\,\hat{\mathbf r}\times(\hat{\mathbf r}\times\boldsymbol\sigma)=2i(\boldsymbol\sigma-\hat{\mathbf r}\sigma_r)$. Its average over directions is $2i\cdot\tfrac23\boldsymbol\sigma$, so

$$\langle h\rangle=-\frac43\,\alpha\,\boldsymbol\mu\cdot\langle\boldsymbol\sigma\rangle\int_0^\infty\frac{PQ}{r^2}\,dr .\tag{2}$$

Here $\langle\boldsymbol\sigma\rangle=\chi^\dagger\boldsymbol\sigma\chi$. Comparison with $-\boldsymbol\mu\cdot\mathbf B$ shows that the electron produces the field $\mathbf B=\tfrac43\alpha\langle\boldsymbol\sigma\rangle\int PQ\,r^{-2}dr$ at the nucleus. The integral is negative, so the field is opposite to the spin.

For the nonrelativistic limit return to $\hbar=m=c=1$. The first equation of (1) then gives $Q\approx\tfrac12(P'-P/r)=\tfrac r2R'$ with $R=P/r$, and

$$M_{-2}\to\frac12\int_0^\infty RR'\,dr=-\frac{R(0)^2}{4}=-\pi|\psi(0)|^2=-\frac{a^3}{n^3}.$$

This is the Fermi contact result, since $|\psi(0)|^2=a^3/(\pi n^3)$.

## The energies

Insert $P=e^{-\lambda r}\sum_k p_kr^{\gamma+k}$ and $Q=e^{-\lambda r}\sum_k q_kr^{\gamma+k}$ in (1), with $\lambda=\sqrt{1-\varepsilon^2}$:

$$(\gamma+k-1)p_k-aq_k=\lambda p_{k-1}+(1+\varepsilon)q_{k-1},$$
$$(\gamma+k+1)q_k+ap_k=\lambda q_{k-1}+(1-\varepsilon)p_{k-1}.$$

For $k=0$ the right sides vanish, and a solution requires $\gamma^2=1-a^2$. Multiply the first line by $\lambda$ and the second by $1+\varepsilon$. The right sides become equal, because $\lambda^2=(1+\varepsilon)(1-\varepsilon)$, and therefore

$$\lambda[(\gamma+k-1)p_k-aq_k]=(1+\varepsilon)[(\gamma+k+1)q_k+ap_k].$$

If the series ends at $k=n-1$, the next right sides must vanish, so $q_k=-\lambda p_k/(1+\varepsilon)$ there. Inserting this, with $\nu=n-1+\gamma$, gives

$$2\lambda\nu=a[(1+\varepsilon)-(1-\varepsilon)]=2a\varepsilon .$$

Conversely, when $\lambda\nu=a\varepsilon$ the relation at $k=n-1$ reads $-(\lambda+a)p_k=[\lambda a+(1+\varepsilon)(\nu+1)]q_k$. It is satisfied by the required ratio and by no other, so the series does end. Together with $\lambda^2=1-\varepsilon^2$ this yields

$$\varepsilon=\frac{\nu}{N},\qquad \lambda=\frac aN,\qquad N^2=\nu^2+a^2 .\tag{3}$$

## The integral for every s state

Let $S_k$, $D_k$ and $M_k$ be the integrals of $r^k$ times $P^2+Q^2$, $P^2-Q^2$ and $PQ$. Equations (1) give

$$(P^2+Q^2)'=\tfrac2r(P^2-Q^2)+4PQ,$$
$$(P^2-Q^2)'=\tfrac2r(P^2+Q^2)+4\big(\varepsilon+\tfrac ar\big)PQ,$$
$$(PQ)'=P^2+Q^2-\big(\varepsilon+\tfrac ar\big)(P^2-Q^2).$$

Multiply by $r^k$ and integrate by parts. The boundary term at the origin behaves as $r^{2\gamma+k}$ and vanishes if $2\gamma+k>0$. Then

$$-kS_{k-1}=2D_{k-1}+4M_k,\tag{4a}$$
$$-kD_{k-1}=2S_{k-1}+4\varepsilon M_k+4aM_{k-1},\tag{4b}$$
$$-kM_{k-1}=S_k-\varepsilon D_k-aD_{k-1}.\tag{4c}$$

**Cases $k=1$ and $k=0$.** Since $S_0=1$, (4a) gives $4M_1=-1-2D_0$ and $M_0=-\tfrac12D_{-1}$, while (4c) at $k=0$ gives $aD_{-1}=1-\varepsilon D_0$. Put these in (4b) at $k=1$:

$$-D_0=2-\varepsilon(1+2D_0)-2(1-\varepsilon D_0)=-\varepsilon .$$

So $D_0=\varepsilon$ and $D_{-1}=(1-\varepsilon^2)/a$. Equation (4b) at $k=0$ then gives $2aM_{-1}=-W$, with $W=S_{-1}-\varepsilon D_{-1}$.

**Case $k=-1$.** This requires $\gamma>\tfrac12$. The three relations are

$$S_{-2}=2D_{-2}+4M_{-1},\quad D_{-2}=2S_{-2}+4\varepsilon M_{-1}+4aM_{-2},\quad M_{-2}=W-aD_{-2}.$$

Eliminate $S_{-2}$, multiply by $a$ and use $2aM_{-1}=-W$:

$$-3aD_{-2}=-2(2+\varepsilon)W+4a^2M_{-2}.$$

With $aD_{-2}=W-M_{-2}$ this becomes $(3-4a^2)M_{-2}=-(1+2\varepsilon)W$, and $3-4a^2=4\gamma^2-1$.

**The value of $W$.** The Hamiltonian depends on $a$ through $-a/r$, so the Hellmann-Feynman theorem gives $S_{-1}=-d\varepsilon/da$. With $d\nu/da=-a/\gamma$, differentiating (3) gives

$$S_{-1}=\frac{a^3/\gamma+a\nu}{N^3},\qquad \varepsilon D_{-1}=\frac{\nu}{N}\,\frac{a}{N^2}=\frac{a\nu}{N^3},\qquad W=\frac{a^3}{\gamma N^3}.$$

The result for $\gamma>\tfrac12$ is

$$M_{-2}=-\frac{a^3\,(1+2\nu/N)}{\gamma N^3(4\gamma^2-1)} .\tag{5}$$

For 1s, $\nu=\gamma$ and $N=1$, and $4\gamma^2-1=(2\gamma-1)(2\gamma+1)$ returns the direct result. For 2s, $N^2=(1+\gamma)^2+a^2=2+2\gamma$, so $\nu=N^2/2$ and $2\nu/N=N$. Hence

$$F_1=\frac1{\gamma(2\gamma-1)},\qquad F_2=\frac{8(N+1)}{N^3\gamma(4\gamma^2-1)},\quad N=\sqrt{2+2\gamma}.\tag{6}$$

## Expansion

With $\gamma=1-\tfrac12a^2-\tfrac18a^4-\dots$,

$$\gamma(2\gamma-1)=2-2a^2-\gamma=1-\tfrac32a^2+\tfrac18a^4+\dots,\qquad F_1=1+\tfrac32a^2+\tfrac{17}8a^4+\dots$$

For 2s, $N^2=4-a^2+\dots$, and to order $a^2$ the pieces are

- $(N+1)/3=1-\tfrac1{12}a^2$
- $8/N^3=1+\tfrac38a^2$
- $1/\gamma=1+\tfrac12a^2$
- $3/(3-4a^2)=1+\tfrac43a^2$

The coefficients add up to $\tfrac{-2+9+12+32}{24}=\tfrac{17}8$, so

$$F_2=1+\tfrac{17}8a^2+\dots,\qquad \frac{F_2}{F_1}=1+\tfrac58a^2+\dots$$

The tempting solution misses this $\tfrac58a^2$. The number $\tfrac{17}8$ appears in both series, but at order $a^4$ for 1s and at order $a^2$ for 2s.

## Hydrogen-like thallium

For $Z=81$, $a=81/137.036=0.5911$, $a^2=0.3494$, $\gamma=0.8066$ and $N=1.9008$. Then

$$F_1=\frac1{0.8066\times0.6132}=2.02,\qquad F_2=\frac{8\times2.9008}{1.9008^3\times0.8066\times(3-4\times0.3494)}=2.61 .$$

Setting $F_2=F_1$ would put the 2s energy 23% below its value in this model. The expansions to order $a^2$ give 1.52 and 1.74, so they are poor substitutes for (6) at this charge.

In Hartree units the 1s integral is $-7840$, against $-3878$ nonrelativistically. By (2) the field at the nucleus is $\tfrac43\times0.007297\times7840=76.3$ atomic units, or $1.79\times10^7$ T. For 2s it is 12.3 atomic units, or $2.90\times10^6$ T.

These values belong to a point nucleus. The 1s integrand is proportional to $r^{2\gamma-2}e^{-2ar}$, and about 10.5% of its integral comes from inside a radius of 7 fm, roughly the nuclear size. With the nonrelativistic integrand $\tfrac12RR'\propto e^{-2ar}$ the share inside the same radius is $1-e^{-2ar}$, or 2.1%. That share indicates how much of the result rests on the point model; it is not itself a finite-nucleus correction, though it is of similar size. Spreading the charge uniformly over a sphere of radius 7 fm, with the dipole kept point-like, lowers $F_1$ by 9.9% and $F_2$ by 10.5%.

## Where the result fails

Near the origin $PQ\approx p_0q_0r^{2\gamma}$, so the integrand behaves as $r^{2\gamma-2}$ and the integral converges only for $\gamma>\tfrac12$. The limit is $Z\alpha=\sqrt3/2$, or $Z\approx118.7$. The wave function is still normalizable there; it is the interaction of the point dipole with the point-charge wave function that diverges. Giving either the charge or the dipole a finite extent removes the divergence, so this is a limit of the model and not of real ions. With a uniformly charged sphere of radius 8 fm and a point dipole, $F_1$ is 5.1 at $Z=119$, and at $Z=110$ it is 3.7 where (6) gives 8.7. The point-nucleus factors thus cease to describe real ions well before the limit.

As $\gamma\to\tfrac12$, the region near the origin contributes $p_0q_0/(2\gamma-1)$ to leading order. The limit of $(2\gamma-1)F_n$ therefore gives $-n^3p_0q_0/a^3$ at $\gamma=\tfrac12$. By (6) it is 2 for 1s and $8(\sqrt3+1)/(3\sqrt3)=4.21$ for 2s. At $\gamma=\tfrac12$ itself the integrand behaves as $p_0q_0/r$, so if the integral is cut off at a small inner radius, each further decade of cutoff adds $\ln10$ times these numbers to $F_1$ and $F_2$, namely 4.61 and 9.69.

Their ratio, 2.10, isolates the fault in the number $1/8$, because in this limit the region near the nucleus dominates the integral. Equation (1) gives both states the same $q_0/p_0$, so at this coupling the ratio of their squared amplitudes near the nucleus is $2.10/8$, not $1/8$.

For $\gamma<\tfrac12$ the boundary term dropped at $k=-1$ no longer vanishes, and (5) is not the value of the integral. At $Z\alpha=0.9$ the formula for $F_1$ returns $-17.9$, while the contributions of successive inward decades are positive and grow by a factor $10^{1-2\gamma}=1.34$. In the same range the second solution, which starts as $r^{-\gamma}$, also becomes square integrable at the origin, so normalizability no longer selects the regular one. The numerical check obtains the integrals and their cutoff behaviour by diagonalizing the radial Dirac operator.

## Table of computed values

```
fine-structure constant alpha = 0.007297353
1/alpha = 137.035999
angular factor (sphere quadrature) = -1.333333
largest relative error, hyperfine integrals = 1.4e-12
Series coefficients of a^0, a^2, a^4:
  1s exact: 1 3/2 17/8
  1s from diagonalization: 1.00000 1.49998 2.12648
  2s exact: 1 17/8 449/128
  2s from diagonalization: 1.00000 2.12496 3.51071
  ratio F_2s/F_1s, a^0 and a^2: 1 5/8
Table: Z, Z alpha, gamma, F_1s, F_2s
   20 0.14595 0.98929 1.03294 1.04691
   50 0.36487 0.93106 1.24582 1.36043
   81 0.59109 0.80661 2.02173 2.61409
  110 0.80271 0.59637 8.69974 15.50502
Example: hydrogen-like Tl, Z = 81
  Z alpha = 0.591086, (Z alpha)^2 = 0.349382
  gamma = 0.806609, 2 gamma - 1 = 0.613218
  N(2s) = 1.900847
  E_1s/mc^2 = 0.806609
  E_2s/mc^2 = 0.950423
  integral PQ/r^2, 1s = -7840.48 a.u.
  nonrelativistic 1s = -3878.11 a.u.
  integral PQ/r^2, 2s = -1267.216 a.u.
  nonrelativistic 2s = -484.764 a.u.
  F_1s = 2.02173, F_2s = 2.61409
  F_2s/F_1s = 1.29300
  1s series to a^2: 1.52407, to a^4: 1.78347
  2s series to a^2: 1.74244, to a^4: 2.17063
  field at nucleus, 1s = 76.2863 a.u.
  field at nucleus, 1s = 1.7931e+07 T
  field at nucleus, 2s = 12.3298 a.u.
  field at nucleus, 2s = 2.8981e+06 T
  nonrelativistic field, Z = 1, 1s = 16.6891 T
  1s share inside 7 fm = 10.50 %
  same share, nonrelativistic = 2.12 %
Divergence at gamma = 1/2:
  critical Z alpha = 0.866025
  critical Z = 118.677
  F_1s gain per cutoff decade = 4.6052
  F_2s gain per cutoff decade = 9.6853
Beyond it, Z alpha = 0.9, gamma = 0.43589:
  growth from decade to decade = 1.3434
  meaningless 1s formula value = -17.892
```
